# The Franck-Condon Poisson Distribution and Molecular Distortion, Derived in Two Ways: a numerical check

```python
"""
Result under test: a sudden transition between two harmonic wells of equal
frequency w, displaced by d, populates final level n from the lowest initial
level with P_n = exp(-S) S^n / n!,  S = mu w d^2 / (2 hbar).
The energy spread is hbar w sqrt(S) = |force| * x0, x0 = sqrt(hbar/(2 mu w)).
General rule: energy variance = variance of D = V_final - V_initial in the
initial state.  Example: O2 -> O2+ with unrestricted PBE0/def2-SVP curves.
Atomic units inside the program; mu is the reduced mass.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from numpy.polynomial import Polynomial
from pyscf import gto, dft, lib
from pyscf.data import elements

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
CM = const.physical_constants["hartree-inverse meter relationship"][0] / 100
AU_TIME = const.physical_constants["atomic unit of time"][0]


def vibrational_states(grid, potential, mass):
    """Eigenpairs of p^2/(2 mass) + V on a uniform grid (sinc basis)."""
    step = grid[1] - grid[0]
    index = np.arange(len(grid))
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
    kinetic = kinetic * (-1.0) ** np.abs(diff) / (2 * mass * step**2)
    return np.linalg.eigh(kinetic + np.diag(potential))


def poisson(S, count):
    return np.array([np.exp(-S) * S**n / factorial(n) for n in range(count)])


def spread(weights, values):
    mean = np.sum(weights * values) / np.sum(weights)
    var = np.sum(weights * (values - mean) ** 2) / np.sum(weights)
    return mean, np.sqrt(var)


# ---- Model tests in reduced units (mass = frequency = hbar = 1) ----
x = np.linspace(-16, 18, 341)
e_init, c_init = vibrational_states(x, x**2 / 2, 1.0)
worst = 0.0
for S_test in (0.1, 1.7, 6.0):
    d_test = np.sqrt(2 * S_test)
    e_fin, c_fin = vibrational_states(x, (x - d_test) ** 2 / 2, 1.0)
    p_num = (c_fin.T @ c_init[:, 0]) ** 2
    worst = max(worst, np.max(np.abs(p_num[:13] - poisson(S_test, 13))))
    mean_e, sd_e = spread(p_num, e_fin - e_init[0])
    assert abs(mean_e - S_test) < 1e-7
    assert abs(sd_e - np.sqrt(S_test)) < 1e-7
assert worst < 1e-8

# Thermal initial state: variance of the energy change is S coth(1/(2 kT))
S_test, kT_test = 1.7, 0.8
e_fin, c_fin = vibrational_states(x, (x - np.sqrt(2 * S_test)) ** 2 / 2, 1.0)
joint = (c_fin.T @ c_init[:, :31]) ** 2
joint = joint * np.exp(-(e_init[:31] - e_init[0]) / kT_test)[None, :]
mean_e, sd_e = spread(joint, e_fin[:, None] - e_init[None, :31])
assert abs(mean_e - S_test) < 1e-6
assert abs(sd_e**2 - S_test / np.tanh(1 / (2 * kT_test))) < 1e-5

# Two independent modes: energy variance is the sum of S_k w_k^2
p_one = (c_fin.T @ c_init[:, 0]) ** 2
w_two, S_two = 0.5, 0.4
d_two = np.sqrt(2 * S_two / w_two)
ei2, ci2 = vibrational_states(x, w_two**2 * x**2 / 2, 1.0)
ef2, cf2 = vibrational_states(x, w_two**2 * (x - d_two) ** 2 / 2, 1.0)
p_two = (cf2.T @ ci2[:, 0]) ** 2
_, sd_both = spread(np.outer(p_one, p_two), e_fin[:, None] + ef2[None, :])
assert abs(sd_both**2 - (S_test + S_two * w_two**2)) < 1e-6

# Unequal frequencies: lowest-line weight uses their harmonic mean
wf_test, d_test = 1.3, 1.6
_, c_stiff = vibrational_states(x, wf_test**2 * (x - d_test) ** 2 / 2, 1.0)
w_mean_test = 2 * wf_test / (1 + wf_test)
p0_formula = (2 * np.sqrt(wf_test) / (1 + wf_test)
              * np.exp(-w_mean_test * d_test**2 / 2))
assert abs((c_stiff[:, 0] @ c_init[:, 0]) ** 2 - p0_formula) < 1e-8


# ---- Electronic structure of O2 and O2+ ----
def run_scf(distance, charge, spin, guess=None):
    mol = gto.M(atom=[["O", (0, 0, 0)], ["O", (0, 0, distance)]], unit="Bohr",
                basis="def2-svp", charge=charge, spin=spin, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "pbe0"
    mf.conv_tol = 1e-9
    mf.kernel(dm0=guess)
    if not mf.converged:
        start = mf.make_rdm1()
        mf = mf.newton()
        mf.kernel(dm0=start)
    assert mf.converged
    return mf


def scan(distances, charge, spin):
    energies, guess, middle = [], None, None
    for i, distance in enumerate(distances):
        mf = run_scf(distance, charge, spin, guess)
        guess = mf.make_rdm1()
        energies.append(mf.e_tot)
        if i == len(distances) // 2:
            middle = mf
    return np.array(energies), middle


R = np.linspace(0.88, 1.52, 11) / ANG
E_neutral, mf_neutral = scan(R, 0, 2)
E_ion, mf_ion = scan(R, 1, 1)
assert abs(mf_neutral.spin_square()[0] - 2.0) < 0.05
assert abs(mf_ion.spin_square()[0] - 0.75) < 0.05
V_i = Polynomial.fit(R, E_neutral, 7)
V_f = Polynomial.fit(R, E_ion, 7)
fit_error = max(np.max(np.abs(V_i(R) - E_neutral)),
                np.max(np.abs(V_f(R) - E_ion)))
assert fit_error < 1e-4  # hartree; far below one vibrational quantum

mu = elements.MASSES[8] / 2 * const.atomic_mass / const.m_e
r_i = brentq(V_i.deriv(), 1.0 / ANG, 1.4 / ANG)
r_f = brentq(V_f.deriv(), 1.0 / ANG, 1.4 / ANG)
w_i = np.sqrt(V_i.deriv(2)(r_i) / mu)
w_f = np.sqrt(V_f.deriv(2)(r_f) / mu)
d = r_f - r_i
w = 2 * w_i * w_f / (w_i + w_f)
S = mu * w * d**2 / 2
x0 = np.sqrt(1 / (2 * mu * w))
sigma_model = w * np.sqrt(S)
force_model = mu * w**2 * d

# Cause of distortion: orbital character at the middle scan point (1.20 angstrom)
# and slopes at the O2 minimum
overlap = mf_neutral.get_ovlp()
half = overlap.shape[0] // 2
bond_population = []
for channel in (0, 1):
    top = int(np.sum(mf_neutral.mo_occ[channel] > 0.5)) - 1
    orb = mf_neutral.mo_coeff[channel][:, top]
    bond_population.append(2 * orb[:half] @ overlap[:half, half:] @ orb[half:])
slope_doublet = V_f.deriv()(r_i)
h = 0.02 / ANG
quartet_minus = run_scf(r_i - h, 1, 3)
quartet_plus = run_scf(r_i + h, 1, 3, quartet_minus.make_rdm1())
slope_quartet = (quartet_plus.e_tot - quartet_minus.e_tot) / (2 * h)
assert bond_population[0] < 0 < bond_population[1]
assert slope_doublet > 0 > slope_quartet and d < 0


# ---- Vibrational populations on the computed curves ----
def curve_populations(low, high):
    grid = np.linspace(low, high, 161) / ANG
    ei, ci = vibrational_states(grid, V_i(grid), mu)
    ef, cf = vibrational_states(grid, V_f(grid), mu)
    return grid, ei, ci[:, 0], ef, cf, (cf.T @ ci[:, 0]) ** 2


grid, ei, psi0, ef, cf, p_full = curve_populations(0.88, 1.52)
p_small_box = curve_populations(0.90, 1.50)[-1]
assert np.max(np.abs(p_full[:7] - p_small_box[:7])) < 2e-3
mean_full, sigma_full = spread(p_full, ef - ei[0])
gap_mean, gap_sd = spread(psi0**2, V_f(grid) - V_i(grid))
assert abs(mean_full - gap_mean) < 1e-8 and abs(sigma_full - gap_sd) < 1e-8
x0_neutral = np.sqrt(1 / (2 * mu * w_i))
sigma_slope = abs(slope_doublet) * x0_neutral
# curvature of the gap and anharmonic zero-point motion are left out here
assert abs(sigma_slope / sigma_full - 1) < 0.10
d_inferred = 2 * x0 * sigma_full / w

wide = np.linspace(0.70, 1.70, 241) / ANG
_, ch_i = vibrational_states(wide, mu * w_i**2 * (wide - r_i) ** 2 / 2, mu)
eh, ch_f = vibrational_states(wide, mu * w_f**2 * (wide - r_f) ** 2 / 2, mu)
p_harm = (ch_f.T @ ch_i[:, 0]) ** 2
_, sigma_harm = spread(p_harm, eh)
p_model = poisson(S, 15)
levels = np.arange(15)
mean_n_full, _ = spread(p_full[:15], levels)
mean_n_harm, _ = spread(p_harm[:15], levels)

# ---- Sizes of neglected effects ----
T_gas, T_vib, T_e = 500.0, 1500.0, 3.0  # K, K, eV: rough typical values
kT_gas = const.k * T_gas / HARTREE_J
kT_vib = const.k * T_vib / HARTREE_J
hot_gas, hot_vib = [np.exp(-(ei[1] - ei[0]) / t) for t in (kT_gas, kT_vib)]
broad_gas, broad_vib = [1 / np.sqrt(np.tanh(w / (2 * t)))
                        for t in (kT_gas, kT_vib)]
J = np.arange(1, 152, 2)
B_i, B_f = 1 / (2 * mu * r_i**2), 1 / (2 * mu * r_f**2)
rot_weight = (2 * J + 1) * np.exp(-B_i * J * (J + 1) / kT_gas)
_, sigma_rot = spread(rot_weight, (B_f - B_i) * J * (J + 1))

# Maxwellian electrons, cross section linear above each level's threshold
threshold = (ef[:15] - ei[0]) * EV
rate_factor = np.exp(-(threshold - threshold[0]) / T_e) \
    * (threshold + 2 * T_e) / (threshold[0] + 2 * T_e)


def rate_integral(I):
    return quad(lambda E: (E - I) * E * np.exp(-(E - threshold[0]) / T_e),
                I, I + 50 * T_e, epsabs=1e-10, limit=200)[0]


assert abs(rate_integral(threshold[4]) / rate_integral(threshold[0])
           - rate_factor[4]) < 1e-7
mean_n_plasma, _ = spread(p_full[:15] * rate_factor, levels)

amp_slope = 1.0  # assumed relative change of electronic amplitude per angstrom
amplitude = 1 + amp_slope * ANG * (grid - r_i)
p_non_condon = (cf.T @ (amplitude * psi0)) ** 2
mean_n_non_condon, _ = spread(p_non_condon[:15], levels)
slow_energy, path = 1.0, 3.0  # eV, angstrom
speed = np.sqrt(2 * slow_energy * const.e / const.m_e)
passage_fs = path * 1e-10 / speed * 1e15
period_fs = 2 * np.pi / w_f * AU_TIME * 1e15

# ---- Output ----
print(f"largest Poisson error, S=0.1,1.7,6: {worst:.1e}")
print("O2 -> O2+ (doublet), PBE0/def2-SVP")
print(f"reduced mass: {mu * const.m_e / const.atomic_mass:.4f} u")
print(f"largest curve-fit error: {fit_error * EV * 1000:.3f} meV")
print(f"bond length O2: {r_i * ANG:.4f} angstrom")
print(f"bond length O2+: {r_f * ANG:.4f} angstrom")
print(f"displacement d: {d * ANG:.4f} angstrom")
print(f"harmonic wavenumber O2: {w_i * CM:.0f} cm^-1")
print(f"harmonic wavenumber O2+: {w_f * CM:.0f} cm^-1")
print(f"harmonic-mean wavenumber: {w * CM:.0f} cm^-1")
print(f"harmonic-mean quantum: {w * EV:.4f} eV")
print(f"zero-point spread x0: {x0 * ANG:.5f} angstrom")
print(f"Huang-Rhys factor S: {S:.4f}")
print(f"model force F: {force_model * EV / ANG:.3f} eV/angstrom")
print(f"model relaxation energy S*quantum: {S * w * EV:.4f} eV")
print(f"model width: {sigma_model * EV:.4f} eV")
print("n: Poisson, two-frequency harmonic, computed curves")
for n in range(7):
    print(f"{n}: {p_model[n]:.4f}  {p_harm[n]:.4f}  {p_full[n]:.4f}")
print(f"mean n, two-frequency harmonic: {mean_n_harm:.3f}")
print(f"mean n, computed curves: {mean_n_full:.3f}")
print(f"width, two-frequency harmonic: {sigma_harm * EV:.4f} eV")
print(f"width, computed curves: {sigma_full * EV:.4f} eV")
print(f"width from gap variance: {gap_sd * EV:.4f} eV")
print(f"width from slope at O2 geometry: {sigma_slope * EV:.4f} eV")
print(f"|d| inferred from computed width: {d_inferred * ANG:.4f} angstrom")
print(f"0-0 ionization energy: {threshold[0]:.3f} eV")
print(f"mean (vertical) energy: {mean_full * EV:.3f} eV")
print(f"overlap population, top alpha orbital: {bond_population[0]:.3f}")
print(f"overlap population, top beta orbital: {bond_population[1]:.3f}")
print(f"doublet slope at O2 geometry: {slope_doublet * EV / ANG:.2f} eV/angstrom")
print(f"quartet slope at O2 geometry: {slope_quartet * EV / ANG:.2f} eV/angstrom")
print(f"v=1/v=0 ratio at {T_gas:.0f} K: {hot_gas:.5f}")
print(f"v=1/v=0 ratio at {T_vib:.0f} K: {hot_vib:.4f}")
print(f"thermal width factor (equal-frequency model) at {T_gas:.0f} K: {broad_gas:.4f}")
print(f"thermal width factor (equal-frequency model) at {T_vib:.0f} K: {broad_vib:.4f}")
print(f"rotational width at {T_gas:.0f} K: {sigma_rot * EV * 1000:.2f} meV")
print(f"mean n, electrons at {T_e:.0f} eV: {mean_n_plasma:.3f}")
print(f"assumed amplitude slope: {amp_slope:.1f} per angstrom")
print(f"mean n with that slope: {mean_n_non_condon:.3f}")
print(f"{slow_energy:.0f} eV electron over {path:.0f} angstrom: {passage_fs:.2f} fs")
print(f"O2+ vibrational period: {period_fs:.1f} fs")
print("verified")
```

Running it gives:

```
largest Poisson error, S=0.1,1.7,6: 4.0e-14
O2 -> O2+ (doublet), PBE0/def2-SVP
reduced mass: 7.9995 u
largest curve-fit error: 0.114 meV
bond length O2: 1.1883 angstrom
bond length O2+: 1.0983 angstrom
displacement d: -0.0899 angstrom
harmonic wavenumber O2: 1774 cm^-1
harmonic wavenumber O2+: 2206 cm^-1
harmonic-mean wavenumber: 1967 cm^-1
harmonic-mean quantum: 0.2438 eV
zero-point spread x0: 0.03273 angstrom
Huang-Rhys factor S: 1.8871
model force F: -10.233 eV/angstrom
model relaxation energy S*quantum: 0.4602 eV
model width: 0.3350 eV
n: Poisson, two-frequency harmonic, computed curves
0: 0.1515  0.1506  0.1493
1: 0.2859  0.2534  0.3194
2: 0.2698  0.2415  0.2991
3: 0.1697  0.1703  0.1614
4: 0.0801  0.0984  0.0557
5: 0.0302  0.0493  0.0129
6: 0.0095  0.0221  0.0020
mean n, two-frequency harmonic: 2.128
mean n, computed curves: 1.703
width, two-frequency harmonic: 0.4457 eV
width, computed curves: 0.3095 eV
width from gap variance: 0.3095 eV
width from slope at O2 geometry: 0.3114 eV
|d| inferred from computed width: 0.0831 angstrom
0-0 ionization energy: 12.506 eV
mean (vertical) energy: 12.961 eV
overlap population, top alpha orbital: -0.304
overlap population, top beta orbital: 0.193
doublet slope at O2 geometry: 9.04 eV/angstrom
quartet slope at O2 geometry: -11.46 eV/angstrom
v=1/v=0 ratio at 500 K: 0.00648
v=1/v=0 ratio at 1500 K: 0.1864
thermal width factor (equal-frequency model) at 500 K: 1.0035
thermal width factor (equal-frequency model) at 1500 K: 1.1651
rotational width at 500 K: 7.35 meV
mean n, electrons at 3 eV: 1.603
assumed amplitude slope: 1.0 per angstrom
mean n with that slope: 1.784
1 eV electron over 3 angstrom: 0.51 fs
O2+ vibrational period: 15.1 fs
verified
```
